# Equilibrium thermal-noise power of a bolometer at 100 mK: a program that tests the result

```python
"""Thermal-noise power of a bolometer in equilibrium with its bath.

Result under test: NEP = sqrt(4 k T^2 G), with a one-sided spectrum.
T: temperature, G: thermal conductance of the link, C: heat capacity,
k: Boltzmann constant, NEP: noise-equivalent power per root hertz.
The ladder and channel tests use units in which k = T = 1.
"""
import numpy as np
from scipy.constants import k, h, c
from scipy.integrate import quad, trapezoid
from scipy.stats import poisson


def close(value, reference, tolerance):
    assert abs(value / reference - 1) < tolerance, (value, reference)


# Example parameters in SI units
T = 0.100
G = 0.1e-12
C = 1e-15
T_bath_cold = 0.050
wavelength = 200e-6
P_photon = 1e-18
average_time = 1.0

S_power = 4 * k * T**2 * G
NEP = np.sqrt(S_power)
tau = C / G
f_corner = 1 / (2 * np.pi * tau)
dT_rms = np.sqrt(k * T**2 / C)
assert abs(NEP - 2.3e-19) < 0.06e-19


# Microscopic test: an oscillator exchanging quanta with a thermal bath.
# The noise is found from the rate matrix, not from a Langevin force.
def test_ladder(spacing, gamma):
    levels = int(45 / spacing) + 10
    m = np.arange(levels)
    energy = spacing * m
    n_bath = 1 / np.expm1(spacing)
    up = gamma * n_bath * (m + 1)
    up[-1] = 0.0
    down = gamma * (n_bath + 1) * m
    W = np.diag(up[:-1], -1) + np.diag(down[1:], 1)
    W -= np.diag(up + down)

    def populations(temperature):
        weights = np.exp(-energy / temperature)
        return weights / weights.sum()

    def power_out(temperature):
        return -energy @ (W @ populations(temperature))

    def mean_energy(temperature):
        return energy @ populations(temperature)

    step = 1e-4
    conductance = (power_out(1 + step) - power_out(1 - step)) / (2 * step)
    capacity = (mean_energy(1 + step) - mean_energy(1 - step)) / (2 * step)
    p = populations(1.0)
    deviation = energy - energy @ p
    # Finite-difference errors are of order step squared
    close(p @ deviation**2, capacity, 1e-6)
    jump_noise = 2 * spacing**2 * (p @ (up + down))
    close(jump_noise, 4 * conductance, 1e-6)
    for omega in gamma * np.array([0.1, 1.0, 5.0]):
        response = np.linalg.solve(
            1j * omega * np.eye(levels) - W, deviation * p)
        energy_spectrum = 4 * np.real(deviation @ response)
        power_spectrum = energy_spectrum * (
            omega**2 + (conductance / capacity)**2)
        close(power_spectrum, 4 * conductance, 1e-6)
    return jump_noise / conductance


ladder_factors = [test_ladder(x, g) for x, g in
                  [(0.5, 1.0), (1.0, 0.3), (2.5, 2.0)]]

# Integrate the temperature spectrum and compare with canonical variance
variance_T = quad(
    lambda s: f_corner * S_power /
    (G**2 + (2 * np.pi * s * f_corner * C)**2),
    0, np.inf, epsabs=0, epsrel=1e-10)[0]
close(variance_T, dT_rms**2, 1e-8)

# Time averaging: the omitted high-frequency tail is about 1e-4 relative
u_grid = np.linspace(0, 1000, 200001)
average_variance = S_power / average_time * trapezoid(
    np.sinc(u_grid)**2, u_grid)
average_error = NEP / np.sqrt(2 * average_time)
close(average_variance, average_error**2, 2e-4)


# Phonon channels with energy-independent transmission
def occupation(u, temperature):
    return 1 / np.expm1(u / temperature)


def channel_power(temperature):
    return quad(lambda u: u * occupation(u, temperature), 0, 60,
                epsabs=1e-12, epsrel=1e-11)[0]


def channel_noise(bath, weak):
    def integrand(u):
        n1, n2 = occupation(u, 1.0), occupation(u, bath)
        if weak:
            return 2 * u**2 * (n1 * (1 + n2) + n2 * (1 + n1))
        return 2 * u**2 * (n1 * (1 + n1) + n2 * (1 + n2))
    return quad(integrand, 0, 60, epsabs=1e-12, epsrel=1e-11)[0]


dt = 1e-3
G_channel = (channel_power(1 + dt) - channel_power(1 - dt)) / (2 * dt)
G_quantum = np.pi**2 * k**2 * T / (3 * h)
close(k**2 * T / h * G_channel, G_quantum, 1e-6)
close(channel_noise(1.0, False), 4 * G_channel, 1e-6)
close(channel_noise(1.0, True), 4 * G_channel, 1e-6)
bath_ratio = T_bath_cold / T
open_factor = channel_noise(bath_ratio, False) / (4 * G_channel)
weak_factor = channel_noise(bath_ratio, True) / (4 * G_channel)
close(open_factor, (1 + bath_ratio**3) / 2, 1e-6)
mean_transmission = G / (16 * G_quantum)

# Photon noise from the variance of an explicitly summed Poisson law
photon_energy = h * c / wavelength
S_photon = 2 * P_photon * photon_energy
count_time = 0.05
mean_count = P_photon * count_time / photon_energy
counts = np.arange(400)
probability = poisson.pmf(counts, mean_count)
count_mean = probability @ counts
count_variance = probability @ (counts - count_mean)**2
close(2 * photon_energy**2 * count_variance / count_time, S_photon, 1e-8)
P_equal = S_power / (2 * photon_energy)

print(f"Boltzmann constant: {k:.6e} J/K")
print(f"Bolometer temperature: {T*1e3:.1f} mK")
print(f"Thermal conductance: {G*1e12:.3f} pW/K")
print(f"Heat capacity: {C*1e15:.3f} fJ/K")
print(f"Power spectral density: {S_power:.4e} W^2/Hz")
print(f"Thermal NEP: {NEP:.4e} W/sqrt(Hz)")
print(f"Thermal NEP converted: {NEP*1e18:.4f} aW/sqrt(Hz)")
print(f"Response time: {tau*1e3:.3f} ms")
print(f"Corner frequency: {f_corner:.3f} Hz")
print(f"RMS temperature fluctuation: {dT_rms*1e6:.3f} uK")
print(f"Relative temperature fluctuation: {dT_rms/T:.3e} (no unit)")
print(f"Averaging time: {average_time:.1f} s")
print(f"RMS power error after averaging: {average_error:.4e} W")
for x, factor in zip([0.5, 1.0, 2.5], ladder_factors):
    print(f"Ladder S_P/(k T^2 G), spacing {x:.1f} kT: {factor:.6f} (no unit)")
print(f"hf/(kT) at corner: {h*f_corner/(k*T):.3e} (no unit)")
print(f"One-channel conductance quantum: {G_quantum*1e12:.5f} pW/K")
print(f"G / conductance quantum: {G/G_quantum:.4f} (no unit)")
print(f"Mean transmission for 16 channels: {mean_transmission:.4f} (no unit)")
print(f"Cold-bath temperature: {T_bath_cold*1e3:.1f} mK")
print(f"Cold-bath S_P ratio, open channels: {open_factor:.4f} (no unit)")
print(f"Cold-bath S_P ratio, weak channels: {weak_factor:.4f} (no unit)")
print(f"Cold-bath NEP, open channels: {NEP*np.sqrt(open_factor):.4e} W/sqrt(Hz)")
print(f"Cold-bath NEP, weak channels: {NEP*np.sqrt(weak_factor):.4e} W/sqrt(Hz)")
print(f"Photon wavelength: {wavelength*1e6:.1f} um")
print(f"Photon energy: {photon_energy:.4e} J")
print(f"Absorbed photon power: {P_photon*1e18:.2f} aW")
print(f"Temperature rise from that power: {P_photon/G*1e6:.3f} uK")
print(f"Photon NEP: {np.sqrt(S_photon):.4e} W/sqrt(Hz)")
print(f"Thermal plus photon NEP: {np.sqrt(S_power+S_photon):.4e} W/sqrt(Hz)")
print(f"Photon power for equal noise: {P_equal*1e18:.2f} aW")
print("OK")
```

It prints:

```
Boltzmann constant: 1.380649e-23 J/K
Bolometer temperature: 100.0 mK
Thermal conductance: 0.100 pW/K
Heat capacity: 1.000 fJ/K
Power spectral density: 5.5226e-38 W^2/Hz
Thermal NEP: 2.3500e-19 W/sqrt(Hz)
Thermal NEP converted: 0.2350 aW/sqrt(Hz)
Response time: 10.000 ms
Corner frequency: 15.915 Hz
RMS temperature fluctuation: 11.750 uK
Relative temperature fluctuation: 1.175e-04 (no unit)
Averaging time: 1.0 s
RMS power error after averaging: 1.6617e-19 W
Ladder S_P/(k T^2 G), spacing 0.5 kT: 4.000000 (no unit)
Ladder S_P/(k T^2 G), spacing 1.0 kT: 4.000000 (no unit)
Ladder S_P/(k T^2 G), spacing 2.5 kT: 4.000000 (no unit)
hf/(kT) at corner: 7.638e-09 (no unit)
One-channel conductance quantum: 0.09464 pW/K
G / conductance quantum: 1.0566 (no unit)
Mean transmission for 16 channels: 0.0660 (no unit)
Cold-bath temperature: 50.0 mK
Cold-bath S_P ratio, open channels: 0.5625 (no unit)
Cold-bath S_P ratio, weak channels: 0.5000 (no unit)
Cold-bath NEP, open channels: 1.7625e-19 W/sqrt(Hz)
Cold-bath NEP, weak channels: 1.6617e-19 W/sqrt(Hz)
Photon wavelength: 200.0 um
Photon energy: 9.9322e-22 J
Absorbed photon power: 1.00 aW
Temperature rise from that power: 10.000 uK
Photon NEP: 4.4570e-20 W/sqrt(Hz)
Thermal plus photon NEP: 2.3919e-19 W/sqrt(Hz)
Photon power for equal noise: 27.80 aW
OK
```
